# Perfect absorption by an excitonic monolayer in front of a mirror: a numerical check

```python
"""
Result under test: an excitonic monolayer at the field antinode before a
perfect mirror absorbs all resonant light exactly when g_n = 2*g_r.
g_r : radiative linewidth of the freestanding sheet (FWHM, eV)
g_n : nonradiative linewidth (FWHM, eV);  E0 : exciton energy (eV)
s   : sheet conductivity times vacuum impedance (dimensionless)
d   : distance from sheet to mirror (nm);  k : vacuum wavenumber (1/nm)
Time factor exp(-i omega t).  The reference calculation treats the sheet as a
slab of finite thickness and solves Maxwell's equations layer by layer.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import newton, minimize_scalar, brentq

HBAR_C = const.hbar * const.c / const.e * 1e9      # eV nm
E0, G_R, G_N = 1.65, 1.5e-3, 3.0e-3               # eV, round model inputs
WAVELENGTH = 2 * np.pi * HBAR_C / E0
D_ANTI = WAVELENGTH / 4
NODES, WEIGHTS = np.polynomial.legendre.leggauss(8)


def admittance(energy, g_n):
    return 2 * G_R / (g_n - 2j * (energy - E0))


def march(field, eps_z, k, length):
    """Carry (E, Z0*H) a given length towards the light source."""
    q = np.sqrt(eps_z + 0j)
    c, sn = np.cos(q * k * length), np.sin(q * k * length)
    e, h = field
    return c * e - 1j * sn * h / q, c * h - 1j * sn * q * e


def slab(s, energy, d=D_ANTI, thick=1e-4, eps_bg=1.0, r_mirror=-1.0,
         angle=0.0, mirror=True, eps_spacer=1.0, cap=0.0, eps_cap=1.0):
    """Incoming and outgoing amplitudes and heat in the slab (s polarization).
    Heat is in units of the power of a wave of unit amplitude."""
    k = energy / HBAR_C
    sin2, cosine = np.sin(angle)**2, np.cos(angle)
    if mirror:
        field = (1 + r_mirror, cosine * (1 - r_mirror))
        field = march(field, eps_spacer - sin2, k, d - thick / 2)
    else:
        field = (1.0, cosine)
    eps = eps_bg + 1j * s / (k * thick)
    inside = march(field, eps - sin2, k, thick * (NODES + 1) / 2)[0]
    heat = (k * eps.imag * thick / 2 * np.sum(WEIGHTS * abs(inside)**2)
            / cosine)
    field = march(field, eps - sin2, k, thick)
    field = march(field, eps_cap - sin2, k, cap)
    incoming = (field[0] + field[1] / cosine) / 2
    outgoing = (field[0] - field[1] / cosine) / 2
    return incoming, outgoing, heat


def slab_absorption(s, energy, **options):
    incoming, _, heat = slab(s, energy, **options)
    return heat / abs(incoming)**2


def formula_absorption(energy, g_n, d):
    phase = energy * d / HBAR_C
    width = 2 * G_R * np.sin(phase)**2
    detuning = energy - E0 + G_R / 2 * np.sin(2 * phase)
    return 4 * width * g_n / ((width + g_n)**2 + 4 * detuning**2)


# Spectrum, energy balance and reflection amplitude at many settings
worst = 0.0
for d in WAVELENGTH * np.array([0.10, 0.125, 0.20, 0.25, 0.37, 0.75]):
    for g_n in (0.7e-3, 3e-3, 9e-3):
        for energy in E0 + np.array([-4e-3, -1e-3, 0, 2e-3]):
            s = admittance(energy, g_n)
            a, b, heat = slab(s, energy, d=d)
            absorbed = heat / abs(a)**2
            assert abs(absorbed - (1 - abs(b / a)**2)) < 1e-6
            cot = 1 / np.tan(energy * d / HBAR_C)
            r = (1 - s - 1j * cot) / (1 + s + 1j * cot)
            assert abs(b / a - r) < 2e-5      # finite slab thickness
            worst = max(worst, abs(absorbed
                                   - formula_absorption(energy, g_n, d)))
assert worst < 2e-5                           # finite slab thickness

# Freestanding reflection and energy balance
for energy in E0 + np.array([-2e-3, 0, 1e-3]):
    a, b, heat = slab(admittance(energy, G_N), energy, mirror=False)
    r = -G_R / (G_R + G_N - 2j * (energy - E0))
    assert abs(b / a - r) < 2e-5
    assert abs(heat + abs(b)**2 + 1 - abs(a)**2) < 1e-5

# Best nonradiative width, found without using the derived condition
best = {}
for mirror in (False, True):
    search = minimize_scalar(
        lambda g: -slab_absorption(admittance(E0, g * 1e-3), E0,
                                   mirror=mirror),
        bounds=(0.2, 12), method="bounded", options={"xatol": 1e-7})
    best[mirror] = (search.x * 1e-3, -search.fun)
assert abs(best[False][0] / G_R - 1) < 1e-3
assert abs(best[True][0] / (2 * G_R) - 1) < 1e-3
assert abs(best[False][1] - 0.5) < 1e-5 and abs(best[True][1] - 1) < 1e-5

# Node: no absorption.  Weak loss: unit absorption at another distance.
assert slab_absorption(admittance(E0, G_N), E0, d=2 * D_ANTI) < 1e-8
E_SHIFT = E0 - G_R / 2
D_SHIFT = np.pi / 4 * HBAR_C / E_SHIFT
a_shift = slab_absorption(admittance(E_SHIFT, G_R), E_SHIFT, d=D_SHIFT)
assert abs(a_shift - 1) < 1e-5


# Complex resonance energies of the lossless exciton: outgoing wave only
def pole(**options):
    def condition(x):                         # x is detuning in meV
        energy = E0 + x * 1e-3
        incoming = slab(admittance(energy, 0.0), energy, **options)[0]
        return incoming * x
    return newton(condition, -0.2 - 0.4j, x1=-0.1 - 0.6j,
                  tol=1e-8, maxiter=60)


pole_free = pole(mirror=False)
pole_anti = pole()
pole_eighth = pole(d=WAVELENGTH / 8)
# The tolerance covers the light delay between sheet and mirror.
for found, expected in ((pole_free, -0.75j), (pole_anti, -1.5j),
                        (pole_eighth, -0.75 - 0.75j)):
    assert abs(found - expected * G_R / 1.5e-3) < 0.01


# Quantum decay: exciton coupled to photon modes between two distant walls
omega = E0 * const.e / const.hbar
dipole2 = G_R * const.e * const.epsilon_0 * const.c / omega     # C^2
mode = np.arange(5000, 6001)
spacing = E0 / 5500
box = np.pi * HBAR_C / spacing                # nm


def quantum_width(position):
    profile = np.sin(mode * np.pi * position / box)
    g2 = E0 * const.e / (2 * const.epsilon_0) * 2 / (box * 1e-9) * dipole2
    coupling = np.sqrt(g2) / const.e * 1e3 * profile            # meV
    h = np.diag(np.concatenate(([0.0], (mode * spacing - E0) * 1e3)))
    h[0, 1:] = h[1:, 0] = coupling
    levels, vectors = np.linalg.eigh(h)
    time = np.linspace(0.3, 1.5, 61)          # units of hbar/meV
    amplitude = np.exp(-1j * np.outer(time, levels)) @ vectors[0]**2
    return -np.polyfit(time, np.log(abs(amplitude)**2), 1)[0]


width_free, width_anti = quantum_width(box / 2), quantum_width(D_ANTI)
# The tolerance covers the finite band of modes.
assert abs(width_free / (G_R * 1e3) - 1) < 0.02
assert abs(width_anti / (2 * G_R * 1e3) - 1) < 0.02

# Worked example
s0 = admittance(E0, G_N)
a_in, b_out, _ = slab(s0, E0)
field_mirror = abs(1 + b_out / a_in)
a_free, b_free, _ = slab(s0, E0, mirror=False)
field_free = abs(1 + b_free / a_free)
A_free = slab_absorption(s0, E0, mirror=False)
A_mirror = slab_absorption(s0, E0)
assert abs(A_free - 4 / 9) < 1e-5 and abs(A_mirror - 1) < 1e-5
assert abs(field_mirror - 1) < 1e-4 and abs(field_free - 2 / 3) < 1e-4


def full_width(mirror):
    peak = slab_absorption(s0, E0, mirror=mirror)

    def excess(x):
        energy = E0 + x * 1e-3
        return slab_absorption(admittance(energy, G_N), energy,
                               mirror=mirror) - peak / 2
    return brentq(excess, 0, 20) - brentq(excess, -20, 0)


fwhm_free, fwhm_mirror = full_width(False), full_width(True)
assert abs(fwhm_free - (G_R + G_N) * 1e3) < 0.03
assert abs(fwhm_mirror - (2 * G_R + G_N) * 1e3) < 0.03

# Effects left out of the ideal model, with rough inputs
R_METAL = 0.97
A_metal = slab_absorption(s0, E0, r_mirror=-np.sqrt(R_METAL))
back = (1 - np.sqrt(R_METAL)) / (1 + np.sqrt(R_METAL))
assert abs(A_metal - 4 / (2 + back)**2) < 1e-5
SPACING_ERROR = 10.0
A_spacing = slab_absorption(s0, E0, d=D_ANTI + SPACING_ERROR)
THICKNESS, EPS_SHEET = 0.65, 15.0
A_thick = slab_absorption(s0, E0, thick=THICKNESS, eps_bg=EPS_SHEET)
ANGLE = 10.0
A_angle = slab_absorption(s0, E0, angle=np.radians(ANGLE))
INDEX, CAP = 2.1, 10.0
spacer = dict(d=D_ANTI / INDEX, eps_spacer=INDEX**2)
A_spacer = slab_absorption(s0, E0, **spacer)
A_cap = slab_absorption(s0, E0, cap=CAP, eps_cap=INDEX**2, **spacer)
assert abs(A_spacer - 1) < 1e-5
SIGMA = 1.0e-3
shift = np.linspace(-8 * SIGMA, 8 * SIGMA, 4001)
gauss = np.exp(-shift**2 / (2 * SIGMA**2))
s_disorder = np.sum(gauss * admittance(E0 + shift, G_N)) / np.sum(gauss)
A_disorder = slab_absorption(s_disorder, E0)
G_WARM = 35e-3
A_warm = slab_absorption(admittance(E0, G_WARM), E0)
energies = E0 + np.linspace(-10e-3, 10e-3, 201)
fixed_phase = 8 * G_R * G_N / ((2 * G_R + G_N)**2 + 4 * (energies - E0)**2)
exact = np.array([slab_absorption(admittance(e, G_N), e) for e in energies])
dispersion = np.max(abs(exact - fixed_phase))
assert dispersion < 0.01
INTENSITY, LIFETIME, RADIUS = 1.0, 100e-12, 1.5   # W/cm2, s, nm
density = A_mirror * INTENSITY * LIFETIME / (E0 * const.e)      # 1/cm2
filling = density * np.pi * (RADIUS * 1e-7)**2

print(f"Exciton energy E0 = {E0:.2f} eV")
print(f"Freestanding radiative linewidth g_r = {G_R*1e3:.2f} meV")
print(f"Nonradiative linewidth g_n = {G_N*1e3:.2f} meV")
print(f"Vacuum wavelength = {WAVELENGTH:.1f} nm")
print(f"Quarter-wave distance d = {D_ANTI:.1f} nm")
print(f"Root of squared dipole per area M = "
      f"{np.sqrt(dipole2)/const.e:.4f} e")
print(f"Sheet admittance s on resonance = {s0.real:.4f} (no unit)")
print(f"Absorption, freestanding = {A_free:.4f}")
print(f"Absorption, antinode = {A_mirror:.5f}")
print(f"Field at sheet / incident, freestanding = {field_free:.4f}")
print(f"Field at sheet / incident, antinode = {field_mirror:.4f}")
print(f"Absorption FWHM, freestanding = {fwhm_free:.3f} meV")
print(f"Absorption FWHM, antinode = {fwhm_mirror:.3f} meV")
print(f"Best g_n by search, freestanding = {best[False][0]*1e3:.4f} meV")
print(f"Maximum absorption, freestanding = {best[False][1]:.5f}")
print(f"Best g_n by search, antinode = {best[True][0]*1e3:.4f} meV")
print("Radiative width from Maxwell pole, freestanding = "
      f"{-2*pole_free.imag:.4f} meV")
print("Radiative width from Maxwell pole, antinode = "
      f"{-2*pole_anti.imag:.4f} meV")
print("Radiative width from Maxwell pole, d = wavelength/8: "
      f"{-2*pole_eighth.imag:.4f} meV")
print("Resonance shift from Maxwell pole, d = wavelength/8: "
      f"{pole_eighth.real:.4f} meV")
print(f"Quantum decay width, freestanding = {width_free:.3f} meV")
print(f"Quantum decay width, antinode = {width_anti:.3f} meV")
for g_n in (0.75e-3, 1.5e-3, 3e-3, 6e-3, 12e-3):
    s = admittance(E0, g_n)
    a, b, _ = slab(s, E0)
    print(f"g_n = {g_n*1e3:5.2f} meV: A = {slab_absorption(s, E0):.4f}, "
          f"r = {(b/a).real:+.4f}")
print(f"Weak loss g_n = {G_R*1e3:.2f} meV, d = {D_SHIFT:.2f} nm, "
      f"detuning {(E_SHIFT-E0)*1e3:.2f} meV: A = {a_shift:.5f}")
print(f"Largest formula-to-slab difference = {worst:.1e}")
print("Neglected effects (rough inputs, mirror phase pi), sheet absorption at E0:")
print(f"Mirror reflectance {R_METAL:.2f}: A = {A_metal:.4f}")
print(f"Vacuum gap error {SPACING_ERROR:.0f} nm: A = {A_spacing:.4f}")
print(f"Thickness {THICKNESS:.2f} nm, background permittivity "
      f"{EPS_SHEET:.0f}: A = {A_thick:.4f}")
print(f"Incidence {ANGLE:.0f} degrees, s polarized: A = {A_angle:.5f}")
print(f"Quarter-wave spacer, index {INDEX:.1f}, thickness "
      f"{D_ANTI/INDEX:.1f} nm: A = {A_spacer:.5f}")
print(f"Same spacer with {CAP:.0f} nm cap of that index: A = {A_cap:.4f}")
print(f"Gaussian disorder, standard deviation {SIGMA*1e3:.1f} meV: "
      f"s = {s_disorder.real:.4f}, A = {A_disorder:.4f}")
print(f"Room-temperature g_n = {G_WARM*1e3:.0f} meV: A = {A_warm:.4f}")
print("Largest change of A from phase dispersion within 10 meV = "
      f"{dispersion:.1e}")
print(f"Intensity {INTENSITY:.0f} W/cm2, lifetime {LIFETIME*1e12:.0f} ps: "
      f"density = {density:.2e} 1/cm2")
print(f"Filled area fraction, exciton radius {RADIUS:.1f} nm = "
      f"{filling:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
Exciton energy E0 = 1.65 eV
Freestanding radiative linewidth g_r = 1.50 meV
Nonradiative linewidth g_n = 3.00 meV
Vacuum wavelength = 751.4 nm
Quarter-wave distance d = 187.9 nm
Root of squared dipole per area M = 0.0996 e
Sheet admittance s on resonance = 1.0000 (no unit)
Absorption, freestanding = 0.4444
Absorption, antinode = 1.00000
Field at sheet / incident, freestanding = 0.6667
Field at sheet / incident, antinode = 1.0000
Absorption FWHM, freestanding = 4.500 meV
Absorption FWHM, antinode = 6.009 meV
Best g_n by search, freestanding = 1.5000 meV
Maximum absorption, freestanding = 0.50000
Best g_n by search, antinode = 3.0000 meV
Radiative width from Maxwell pole, freestanding = 1.5000 meV
Radiative width from Maxwell pole, antinode = 3.0043 meV
Radiative width from Maxwell pole, d = wavelength/8: 1.4989 meV
Resonance shift from Maxwell pole, d = wavelength/8: -0.7505 meV
Quantum decay width, freestanding = 1.505 meV
Quantum decay width, antinode = 3.020 meV
g_n =  0.75 meV: A = 0.6400, r = -0.6000
g_n =  1.50 meV: A = 0.8889, r = -0.3333
g_n =  3.00 meV: A = 1.0000, r = -0.0000
g_n =  6.00 meV: A = 0.8889, r = +0.3333
g_n = 12.00 meV: A = 0.6400, r = +0.6000
Weak loss g_n = 1.50 meV, d = 93.97 nm, detuning -0.75 meV: A = 1.00000
Largest formula-to-slab difference = 1.4e-07
Neglected effects (rough inputs, mirror phase pi), sheet absorption at E0:
Mirror reflectance 0.97: A = 0.9924
Vacuum gap error 10 nm: A = 0.9982
Thickness 0.65 nm, background permittivity 15: A = 0.9985
Incidence 10 degrees, s polarized: A = 0.99980
Quarter-wave spacer, index 2.1, thickness 89.5 nm: A = 1.00000
Same spacer with 10 nm cap of that index: A = 0.9803
Gaussian disorder, standard deviation 1.0 meV: s = 0.7737, A = 0.9837
Room-temperature g_n = 35 meV: A = 0.2909
Largest change of A from phase dispersion within 10 meV = 7.1e-04
Intensity 1 W/cm2, lifetime 100 ps: density = 3.78e+08 1/cm2
Filled area fraction, exciton radius 1.5 nm = 2.7e-05
ALL CHECKS PASSED
```
